Valet–Fert Spin-Coupled Resistance of a Ferromagnet–Normal-Metal Contact

When a cobalt conductor meets a copper one, the current must change its character as well as its material. Deep inside the cobalt, one spin direction carries more current than the other; deep inside the copper, both carry the same. The change takes place over a finite distance, because an electron keeps its spin through many collisions. The question is how much resistance this conversion adds to that of the two metals, and what happens to it when spin is forgotten over a very short distance.

Let the ferromagnet F fill x < 0 and the normal metal N fill x > 0, with a uniform charge current density J along +x. The magnetization is uniform and collinear with the spin axis, transport is diffusive and linear, and both metals are much longer than their spin diffusion lengths. For each spin s = ↑, ↓, V_s is the electrochemical potential expressed as a voltage, −μ_s/e for electrons of charge −e. Ohm's law in each channel is

dV_s/dx = −ρ_s J_s.

In F the channel resistivities are written

ρ↑ = 2ρ*(1 − β), ρ↓ = 2ρ*(1 + β), |β| < 1.

Two equal-voltage channels in parallel have the measured resistivity ρ↑ρ↓/(ρ↑ + ρ↓) = ρ*(1 − β²). In N, β = 0 and each channel has resistivity 2ρ_N, so the measured resistivity is ρ_N.

Define the spin voltage U = V↑ − V↓, the mean voltage M = (V↑ + V↓)/2 and the spin current S = J↑ − J↓. Then J↑ = (J + S)/2 and J↓ = (J − S)/2, and Ohm's law reads

dV↑/dx = −ρ*(1 − β)(J + S),
dV↓/dx = −ρ*(1 + β)(J − S).

Their difference and half their sum are

dU/dx = −2ρ*(S − βJ),
dM/dx = −ρ*(J − βS).

Where U vanishes throughout a region, the first equation gives S = βJ: β is the current polarization of the bulk ferromagnet.

Spin flips supply the second relation. Let N_s be the density of states per unit volume and energy, and τ↑↓ the time for a flip from ↑ to ↓. The excess density of spin s is N_s times the shift of μ_s from a common local reference. Detailed balance requires N↑/τ↑↓ = N↓/τ↓↑, so the reference cancels from the net flip rate, which is

(N↑/τ↑↓)(μ↑ − μ↓) = −e(N↑/τ↑↓)U.

In a steady state this rate equals the loss of ↑ particle current per unit length. The particle current is −J↑/e, hence

dJ↑/dx = −GU, dJ↓/dx = +GU, G = e²N↑/τ↑↓.

The sum conserves charge, and the difference gives dS/dx = −2GU. Differentiating the equation for U at constant J gives

d²U/dx² = −2ρ* dS/dx = 4ρ*G U = U/l²,
1/l² = 4ρ*G = G(ρ↑ + ρ↓).

With the Einstein relation 1/ρ_s = e²N_sD_s, where D_s is the diffusivity, and with the two equal forms of G,

1/l² = 1/(D↑τ↑↓) + 1/(D↓τ↓↑).

This l is the spin diffusion length, l_F in F and l_N in N. The products

r_F = ρ*l_F, r_N = ρ_N l_N

are area resistances.

The solution must stay bounded far from the contact. In F, U is proportional to exp(x/l_F), so dU/dx = U/l_F and

U = 2r_F(βJ − S).

In N, U is proportional to exp(−x/l_N), so dU/dx = −U/l_N and

U = 2r_N S.

The contact itself may resist. Let its channel area resistances be r↑ = 2r_b(1 − γ) and r↓ = 2r_b(1 + γ), with |γ| < 1, and suppose that no spins flip in the contact plane. Both J↑ and J↓ are then continuous, and V_s(0−) − V_s(0+) = r_sJ_s. The difference of the two channel drops is

U(0−) − U(0+) = r_b(1 − γ)(J + S) − r_b(1 + γ)(J − S) = 2r_b(S − γJ).

Write S(0) = PJ. Inserting the two bulk solutions and dividing by 2J gives

r_F(β − P) − r_N P = r_b(P − γ),

P = (βr_F + γr_b)/(r_F + r_N + r_b).

The added resistance follows from M, which equals the common voltage of the channels far away. The bulk drop per unit length in F is ρ*(1 − β²)J, while the actual drop is ρ*(J − βS). The excess is ρ*β(βJ − S). Since βJ − S decays as (β − P)J exp(x/l_F), its integral over F is

βr_F(β − P)J.

In N, β = 0 and dM/dx = −ρ_N J whatever the spin current, so N contributes no extra voltage. The mean drop at the contact is

½[r_b(1 − γ)(J + S) + r_b(1 + γ)(J − S)] = r_b(1 − γP)J.

Part of this is ordinary contact resistance. If the two spins had equal voltages on each side, the contact would be r↑ and r↓ in parallel, which is r_b(1 − γ²). Subtracting it leaves γr_b(γ − P). The spin-coupled resistance is therefore

R_s = βr_F(β − P) + γr_b(γ − P)
= β²r_F + γ²r_b − (βr_F + γr_b)²/(r_F + r_N + r_b).

Over the common denominator, the terms β²r_F² and γ²r_b² cancel. The terms in r_F r_b combine as β² + γ² − 2βγ, so

R_s = [β²r_F r_N + γ²r_b r_N + (β − γ)²r_F r_b]/(r_F + r_N + r_b).

For a transparent contact, r_b = 0, this becomes

R_s = β²r_F r_N/(r_F + r_N).

The result is even in β, so reversing the magnetization of a single ferromagnet does not change it. In a transparent contact the whole extra voltage lies in F, yet its size depends on N, because N helps to fix P.

The heat released shows why R_s cannot be negative. In F put δ = S − βJ, so that J↑ = [(1 + β)J + δ]/2 and J↓ = [(1 − β)J − δ]/2. In the Joule heat ρ↑J↑² + ρ↓J↓² the term linear in δ is

(Jδ/2)[ρ↑(1 + β) − ρ↓(1 − β)] = 0,

since both products equal 2ρ*(1 − β²). The excess Joule heat per volume is thus (ρ↑ + ρ↓)δ²/4 = ρ*δ². Spin flips release GU² per volume. With U = −2r_Fδ and G = 1/(4ρ*l_F²), this is also ρ*δ². Because δ² decays twice as fast as δ, each contribution integrates to r_F(β − P)²J²/2. The same argument in N, with δ = S, gives r_N P²J²/2 twice. At the contact, the same algebra with r_b and γ gives an excess r_b(P − γ)²J². Altogether

R_s = r_F(β − P)² + r_N P² + r_b(P − γ)².

This agrees with the voltage calculation. Regarded as a function of P, the right side is

β²r_F + γ²r_b − 2P(βr_F + γr_b) + P²(r_F + r_N + r_b).

Its minimum lies at the P found above, and its value there is the R_s found above. Any other trial value of P therefore gives an upper bound.

The zero-length limit follows at once. For a transparent contact, the trial value P = 0 gives R_s ≤ β²r_F, and P = β gives R_s ≤ β²r_N. At fixed resistivities, R_s therefore vanishes when either spin diffusion length goes to zero. The approach is linear:

R_s → β²ρ*l_F for l_F → 0,
R_s → β²ρ_N l_N for l_N → 0.

If F forgets spin at once, the bulk polarization is established without a finite region of altered current. If N forgets spin at once, it holds the two channels at equal voltage at the contact, and the current in F keeps its bulk polarization right up to it. In the opposite limits R_s saturates, at β²r_N for l_F → ∞ and at β²r_F for l_N → ∞, provided each metal remains much longer than its diffusion length.

A resistive contact changes the condition. Setting one length to zero in the general formula gives

l_F → 0 alone: R_s → γ²r_N r_b/(r_N + r_b),
l_N → 0 alone: R_s → (β − γ)²r_F r_b/(r_F + r_b).

In the first case the contact still filters spins into N. In the second it still demands a polarization γ different from the β supplied by F. The limits are zero only if γ = 0 or β = γ, respectively. When both lengths vanish, the trial value P = γ gives R_s ≤ r_F(β − γ)² + r_Nγ², which goes to zero. Zero spin diffusion length in both metals thus removes the spin-coupled part in every case and leaves the parallel resistance r_b(1 − γ²).

Take a barrierless cobalt–copper contact near 300 K with rough thin-film values: for cobalt, resistivity 15 µΩ cm, β = 0.40 and l_F = 40 nm; for copper, 3.0 µΩ cm and l_N = 200 nm. The first step is to undo the factor 1 − β²:

ρ* = 15/(1 − 0.16) = 17.86 µΩ cm.

Since 1 µΩ cm × 1 nm = 0.01 mΩ µm²,

r_F = 17.86 × 40 × 0.01 = 7.14 mΩ µm²,
r_N = 3.0 × 200 × 0.01 = 6.00 mΩ µm².

For a transparent contact

P = 0.40 × 7.14/13.14 = 0.217,
R_s = 0.16 × 7.14 × 6.00/13.14 = 0.522 mΩ µm².

On a cross-section of 20 nm × 20 nm this is 1.30 Ω. The polarization at the contact is about half the bulk value because r_F and r_N are nearly equal.

These values were tested on a resistor network: two chains with the channel resistivities above, joined by shunts that represent spin flips, its resistance found from the dissipated power. After subtraction of the bulk, it gives 0.52173 mΩ µm² against 0.52174 from the formula. The extra voltage divided by J lies in the cobalt to within 10⁻⁹ mΩ µm², and the extra heat divided by J² splits into 0.2609 Joule and 0.2609 spin-flip, in the same unit.

In the same kind of network, with the resistivities, β and the other diffusion length held fixed and each metal kept 12 diffusion lengths thick, cutting l_F by factors of 10, 100 and 1000 lowers R_s to 0.102, 0.0113 and 0.00114 mΩ µm². Cutting l_N instead gives 0.0886, 0.0095 and 0.00096. The first tenfold cut reduces R_s only five- to sixfold, because the two area resistances start out comparable; the linear law sets in once one is much smaller than the other.

The limit is a formal one. Diffusion requires l to be well above the mean free path. A free-electron estimate with 8.5 × 10²⁸ electrons per m³ gives 22 nm in this copper, 0.11 of l_N. For cobalt, a rough product of resistivity and mean free path of 0.6 mΩ µm² gives 4 nm, 0.10 of l_F. Both ratios are small, as diffusion requires, but they do not by themselves give the size of the correction to R_s, which is not calculated here. If l_F fell to 4 nm, the formula would give 0.10 mΩ µm², but at that point l_F is no longer well above the mean free path, and the diffusive formula is not assured.

Now let the contact resist, with the rough values r_b = 0.50 mΩ µm² and γ = 0.75. Then R_s rises to 0.658, and the parallel resistance 0.50 × (1 − 0.5625) = 0.219 must be added. The total is 0.877 mΩ µm², or 2.19 Ω on the same area, which is 68 percent above the transparent value. Cutting both lengths by 10⁴ reduces R_s to 0.0004 mΩ µm². Cutting only l_F leaves 0.260, and cutting only l_N leaves 0.057, as the one-sided limits require.

A real via is also short. Let F occupy −t/2 < x < t/2 between two long, identical normal leads with identical contacts. Reflecting the structure and then reversing the current restores the original problem, but turns U(x) into −U(−x). Hence U is odd, U = A sinh(x/l_F), and

S = βJ − A cosh(x/l_F)/(2r_F).

At x = t/2 this gives U = 2r_F tanh(t/2l_F)(βJ − S). The integral of ρ*β(βJ − S) over half the magnet acquires the same factor. Each contact therefore obeys the earlier formula with

r_F → r_F tanh(t/2l_F).

For a very thin magnet with transparent contacts, r_F tanh(t/2l_F) → ρ*t/2. The two contacts together add β²ρ*t to the bulk ρ*(1 − β²)t. The sum is ρ*t, the resistance of the layer when the current crosses it unpolarized.

For t = 60 nm the factor is tanh(0.75) = 0.635, and R_s falls to 0.413 mΩ µm² per transparent contact, 21 percent below the value for long cobalt. The cobalt bulk contributes 15 × 60 × 0.01 = 9.00 mΩ µm², or 22.5 Ω. The two transparent contacts add 9.2 percent of this. With the resistive contact, each one adds 0.573 + 0.219 = 0.792 mΩ µm², and the pair adds about 18 percent.

Other omissions can be sized in the same way. If the contact region flips spins, treat it as a layer whose thickness is 0.25 of its own spin diffusion length, with r_b and γ unchanged. For long cobalt, R_s then falls from 0.658 to 0.510 mΩ µm², or by 23 percent. Magnons can transfer momentum between the channels, adding ρ_m(J↑ − J↓) to the field ρ↑J↑ and subtracting it from ρ↓J↓. For given J and S the mean field is unchanged, while

dU/dx = −2[(ρ* + ρ_m)S − βρ*J].

So in the equation for U, ρ* becomes ρ* + ρ_m, β becomes βρ*/(ρ* + ρ_m), and at fixed G, l_F is multiplied by √[ρ*/(ρ* + ρ_m)]. With ρ_m = 2 µΩ cm and ρ* held fixed, the transparent R_s falls from 0.522 to 0.432 mΩ µm², while the bulk resistivity of the cobalt rises from 15 to 15.3 µΩ cm. If the chosen β and l_F already include the mixing, they stay as they are, but the measured cobalt resistivity ρ then corresponds to r_F = l_F(ρ + ρ_m)/(1 − β²). With ρ = 15 µΩ cm, β = 0.40, l_F = 40 nm and the same ρ_m, the transparent R_s is 0.551 mΩ µm².

At 380 K, rough resistivity slopes of 0.030 µΩ cm/K for cobalt and 0.007 µΩ cm/K for copper raise the transparent R_s to 0.613 mΩ µm² if β and both diffusion lengths are held fixed. If β is fixed and the lengths instead shrink in inverse proportion to the resistivities, r_F and r_N do not change, and neither does R_s for long metals. In the 60 nm via it still rises, from 0.413 to 0.437 mΩ µm² per transparent contact, because tanh(t/2l_F) grows. Heating aside, linear response is a reasonable assumption: at 1 MA/cm² the spin voltage at the contact, 2r_N PJ, is 26 µV, against a thermal voltage of 26 mV at 300 K.

Set beside a real interconnect, these inputs describe films better than 20 nm wires, where surface and grain-boundary scattering make copper considerably more resistive than 3 µΩ cm. With the cobalt parameters held fixed, no change in the copper can carry the transparent R_s of a long cobalt conductor above β²r_F = 0.16 × 7.14 = 1.14 mΩ µm². Direct contact is an assumption too: a barrier or liner may separate the two metals. A nonmagnetic liner much thicker than its own spin diffusion length takes the place of N in the formula. If its contact with cobalt is transparent, R_s then lies between zero and the same 1.14 mΩ µm², while the liner's ordinary resistance comes on top. A via that meets its lines at a right angle also departs from the straight column assumed here, and a domain wall inside the cobalt would need a separate calculation. The numerical output lists the values used.

Numbers as computed

```
diffusion length, test metal: network 1.52953, law 1.52953 (model units)
Co: rho 15.0 uOhm cm, beta 0.40, l_F 40 nm
Cu: rho 3.0 uOhm cm, l_N 200 nm
contact: r_b 0.50 mOhm um^2, gamma 0.75
rho*_F = 17.86 uOhm cm
r_F = 7.143 mOhm um^2
r_N = 6.000 mOhm um^2
-- transparent contact
P = 0.2174 (network 0.2174)
R_s formula = 0.52174 mOhm um^2
R_s network = 0.52173 mOhm um^2
R_s on 20 nm x 20 nm = 1.304 Ohm
extra drop/J in Co = 0.52173 mOhm um^2
extra drop/J in Cu = 4.9e-10 mOhm um^2 (size)
excess Joule heat/J^2 = 0.26086 mOhm um^2
spin-flip heat/J^2 = 0.26087 mOhm um^2
random contacts: worst relative error 1.1e-05
-- zero-length limit, transparent contact, network R_s in mOhm um^2
l times 1.000: only l_F cut 0.521733, only l_N cut 0.521733
l times 0.100: only l_F cut 0.102126, only l_N cut 0.088560
l times 0.010: only l_F cut 0.011294, only l_N cut 0.009520
l times 0.001: only l_F cut 0.001141, only l_N cut 0.000959
-- resistive contact, lengths times 1e-04, R_s in mOhm um^2
only l_F cut 0.25970
only l_N cut 0.05735
both cut 0.000424
-- effects left out of the transparent formula
R_s with resistive contact = 0.6584 mOhm um^2
parallel contact resistance = 0.2188 mOhm um^2
sum of these two = 0.8771 mOhm um^2 = 2.193 Ohm
R_s, contact spin-flip parameter 0.25: 0.5097 mOhm um^2
via height 60 nm: tanh factor 0.6351
R_s per contact of via, transparent = 0.4133 mOhm um^2
R_s per contact of via, resistive = 0.5727 mOhm um^2
bulk Co of via = 9.000 mOhm um^2 = 22.50 Ohm
two transparent contacts / bulk Co = 9.19 %
magnon mixing 2.0 uOhm cm: R_s = 0.4321 mOhm um^2
slopes Co 0.030, Cu 0.007 uOhm cm/K
380 K, lengths kept: R_s = 0.6127 mOhm um^2
Cu electron density = 8.50e+28 m^-3
Cu mean free path = 21.9 nm, over l_N = 0.110
Co resistivity x mean free path = 0.60 mOhm um^2
Co mean free path = 4.0 nm, over l_F = 0.100
R_s if l_F fell to that path = 0.1021 mOhm um^2
U at contact for 1 MA/cm^2 = 26.09 uV
thermal voltage at 300 K = 25.85 mV
```
